# Inverse-cube interaction of two charges above a Thomas-Fermi sheet: verification in Python

```python
# RESULT UNDER TEST
# Two unit charges at height d above a Thomas-Fermi sheet in vacuum, lateral
# distance r, interact as V(r) -> A/r^3 with A = 2 d^2 + 2 d/k + 1/k^2, and
# 0 <= A/r^3 - V <= 9 B/r^5 with
# B = 2d^4/3 + 4d^3/(3k) + 2d^2/k^2 + 2d/k^3 + 1/k^4.
# Symbols: k screening wavevector (induced density = -k*potential/(2 pi),
# Gaussian form), q in-plane wavevector, s depth along the line of images,
# r0 lattice screening length, kF Fermi wavevector, lam = 1/k.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import j0, y0, struve, ellipk, ellipkm1, expit

GL_X, GL_W = np.polynomial.legendre.leggauss(16)


def panels(a, b, count):
    """Composite Gauss-Legendre nodes and weights on [a, b]."""
    edges = np.linspace(a, b, count + 1)
    half = 0.5 * np.diff(edges)
    mid = 0.5 * (edges[1:] + edges[:-1])
    nodes = mid[:, None] + half[:, None] * GL_X
    return nodes.ravel(), (half[:, None] * GL_W).ravel()


def coefficient(d, lam):
    return 2 * d**2 + 2 * d * lam + lam**2


def next_coefficient(d, lam):
    return (2 * d**4 / 3 + 4 * d**3 * lam / 3 + 2 * d**2 * lam**2
            + 2 * d * lam**3 + lam**4)


def pair_potential(r, d, screening):
    """V(r) by wavevector quadrature; screening(q) may depend on q."""
    qmax = 20.0 / d
    q, w = panels(0.0, qmax, int(qmax * r / 6) + 60)
    big = screening(q)
    return 1 / r - np.sum(w * j0(q * r) * np.exp(-2 * q * d) * big / (q + big))


def constant(k):
    return lambda q: k + 0 * q


def image_line(rho, depth, k):
    """Potential of the image line (sign removed), nearest image at depth."""
    s, w = panels(0.0, 45.0 / k, 40)
    rho = np.atleast_1d(rho)
    return np.hypot(rho[:, None], depth + s) ** -1 @ (w * k * np.exp(-k * s))


def induced_density(rho, d, k):
    rho = np.atleast_1d(rho)
    return -k / (2 * np.pi) * (1 / np.hypot(rho, d) - image_line(rho, d, k))


def thermal_response(q, mu_t, scale):
    """Static response / density of states; scale*q^2 = hbar^2 q^2/(8 m kT)."""
    u, w = panels(0.0, 1.0, 4)
    energy = scale * np.atleast_1d(q)[:, None] ** 2 * (1 - u**2)
    return expit(mu_t - energy) @ w


def exchange_mu(kf, r0):
    """Minus the exchange chemical potential / e^2, two flavours, T = 0."""
    if r0 == 0:
        return 2 * kf / np.pi
    f = lambda a: np.log(1 + 2 * r0 * kf * np.cos(a)) / r0
    return quad(f, -np.pi / 2, np.pi / 2)[0] / (2 * np.pi)


def friedel_amplitude(r, d, k, kf):
    return np.exp(-4 * kf * d) * k / ((2 * kf + k) ** 2 * r**2)


# Self-consistency: Coulomb sum over the sheet charge gives the image potential
k_t, d_t = 1.3, 0.7
x, wx = panels(-12.0, 12.0, 120)
rho = np.exp(x)
sigma = induced_density(rho, d_t, k_t)
ring_charge = 2 * np.pi * rho**2 * sigma * wx
sheet_error = 0.0
for r in (0.5, 2.0, 6.0):
    span2 = (rho + r) ** 2 + d_t**2
    ring = 2 / np.pi * ellipk(4 * rho * r / span2) / np.sqrt(span2)
    from_sheet = np.sum(ring_charge * ring)
    sheet_error = max(sheet_error,
                      abs(from_sheet + image_line(r, 2 * d_t, k_t)[0]))
assert sheet_error < 1e-7
total_induced = np.sum(ring_charge)
assert abs(total_induced + 1) < 1e-4

# Image line against wavevector quadrature; tail and its bound
line_error = 0.0
ratios = []
for k, d in ((1.0, 1.0), (0.3, 1.0), (5.0, 1.0), (2.0, 0.4)):
    lam = 1 / k
    size = d + lam
    for r in (2 * size, 10 * size, 60 * size):
        v = pair_potential(r, d, constant(k))
        line_error = max(line_error,
                         abs(v - 1 / r + image_line(r, 2 * d, k)[0]))
        ratio = ((coefficient(d, lam) / r**3 - v) * r**5
                 / (9 * next_coefficient(d, lam)))
        assert 0 < ratio < 1
    assert ratio > 0.97
    ratios.append(ratio)
assert line_error < 1e-11

# Charges lying in the sheet, d = 0: closed form with Struve and Bessel functions
for k, r in ((1.0, 25.0), (2.0, 12.0)):
    v = 1 / r - k * np.pi / 2 * (struve(0, k * r) - y0(k * r))
    gap = coefficient(0.0, 1 / k) / r**3 - v
    assert 0 < gap < 9 * next_coefficient(0.0, 1 / k) / r**5
# Metal limit: one point image at depth 2d
v_metal = 1 / 80.0 - 1 / np.hypot(80.0, 2.0)
assert abs(v_metal * 80.0**3 / coefficient(1.0, 0.0) - 1) < 2e-3

# Thermal response against its defining momentum integral (hbar^2/2m = kT = 1)
mu_m, q_m, step = 1.2, 1.7, 0.05
axis = (np.arange(-180, 180) + 0.5) * step
kx, ky = np.meshgrid(axis, axis)
occ_minus = expit(mu_m - (kx - q_m / 2) ** 2 - ky**2)
occ_plus = expit(mu_m - (kx + q_m / 2) ** 2 - ky**2)
direct = np.sum((occ_minus - occ_plus) / (2 * kx * q_m)) * step**2 / np.pi
assert abs(direct - thermal_response(q_m, mu_m, 0.25)[0]) < 1e-8


# Lattice polarizability and smooth thermal response leave A unchanged
def extrapolated_coefficient(screening):
    near = 100.0**3 * pair_potential(100.0, 1.0, screening)
    far = 200.0**3 * pair_potential(200.0, 1.0, screening)
    return (4 * far - near) / 3


a_lattice = extrapolated_coefficient(lambda q: 1.0 + 3.0 * q**2)
assert abs(a_lattice / coefficient(1.0, 1.0) - 1) < 1e-3
norm = expit(mu_m)
a_thermal = extrapolated_coefficient(
    lambda q: thermal_response(q, mu_m, 0.25) / norm)
assert abs(a_thermal / coefficient(1.0, 1.0) - 1) < 1e-3

# Zero-temperature oscillation: quadrature of the part beyond 2 kF
k_f, d_f, kf_f = 1.0, 0.5, 1.0
r_f = 127.5 * np.pi / (2 * kf_f)
y, wy = panels(0.0, 6.4, 3500)
q = 2 * kf_f + y**2
g = 1 - np.sqrt((q - 2 * kf_f) * (q + 2 * kf_f)) / q
extra = np.exp(-2 * q * d_f) * (k_f / (q + k_f) - k_f * g / (q + k_f * g))
oscillation = np.sum(wy * 2 * y * j0(q * r_f) * extra)
predicted = -np.sin(2 * kf_f * r_f) * friedel_amplitude(r_f, d_f, k_f, kf_f)
assert abs(oscillation / predicted - 1) < 0.03

# Exchange chemical potential by direct integration over the Fermi disk
kf_x, r0_x = 0.8, 4.0
bare = quad(lambda p: 4 * p / (kf_x + p)
            * ellipkm1(((kf_x - p) / (kf_x + p)) ** 2), 0, kf_x)[0]
p, wp = panels(0.0, kf_x, 20)
ang, wa = panels(0.0, np.pi, 40)
dist = np.sqrt((kf_x - p[:, None]) ** 2
               + 4 * kf_x * p[:, None] * np.sin(ang / 2) ** 2)
soft = 2 * (wp * p) @ (r0_x / (1 + r0_x * dist)) @ wa
assert abs(bare / (2 * np.pi) - exchange_mu(kf_x, 0)) < 1e-6
assert abs((bare - soft) / (2 * np.pi) - exchange_mu(kf_x, r0_x)) < 1e-5

# Worked example: hole-doped suspended WSe2 monolayer, lengths nm, energies eV
mass, r0, offset, barrier = 0.45, 4.5, 0.3, 5.0   # rough typical values
density_cm, temperature, d = 1e13, 300.0, 5.0     # chosen values
density = density_cm * 1e-14
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
hbar2_m0 = const.hbar**2 / const.m_e / const.e * 1e18
kt = const.k * temperature / const.e
dos = mass / (np.pi * hbar2_m0)                   # two spin-valley flavours
fermi = density / dos
kf = np.sqrt(2 * np.pi * density)
mu = kt * np.log(np.expm1(fermi / kt))
k_zero = 2 * np.pi * e2 * dos
k = k_zero * (1 - np.exp(-fermi / kt))
lam = 1 / k


def carriers(level):
    return dos * quad(lambda en: expit((level - en) / kt), 0, 60 * kt)[0]


slope = (carriers(mu + 1e-3 * kt) - carriers(mu - 1e-3 * kt)) / (2e-3 * kt)
assert abs(carriers(mu) / density - 1) < 1e-7
assert abs(2 * np.pi * e2 * slope / k - 1) < 1e-5

a = coefficient(d, lam)
b = next_coefficient(d, lam)
r_good = np.sqrt(9 * b / (0.05 * a))
v_good = pair_potential(r_good, d, constant(k))
assert 0 <= a / (r_good**3 * v_good) - 1 < 0.055

print("Model case k = 1, d = 1 (dimensionless)")
print(f"A = {coefficient(1.0, 1.0):.4f}, B = {next_coefficient(1.0, 1.0):.4f}")
for r in (5.0, 10.0, 20.0, 50.0, 100.0):
    v = pair_potential(r, 1.0, constant(1.0))
    print(f"r = {r:5.0f}: r^3 V = {r**3 * v:.4f}")
print(f"A with lattice term r0 = 3 : {a_lattice:.4f}")
print(f"A with thermal response    : {a_thermal:.4f}")
print(f"total induced charge (k=1.3, d=0.7): {total_induced:.5f}")
print(f"largest sheet-sum error: {sheet_error:.1e}")
print(f"smallest far gap/(9B/r^5): {min(ratios):.4f}")
print(f"T=0 oscillation, quadrature/formula: {oscillation / predicted:.4f}")
print("Example: WSe2 monolayer, holes, charges in vacuum")
print(f"hole mass (rough) = {mass:.2f} electron masses")
print(f"hole density = {density_cm:.1e} cm^-2")
print(f"temperature = {temperature:.0f} K, kT = {1e3 * kt:.2f} meV")
print(f"height d = {d:.1f} nm")
print(f"e^2/(4 pi eps0) = {e2:.4f} eV nm")
print(f"density of states = {dos:.4f} eV^-1 nm^-2")
print(f"Fermi energy at T=0 = {1e3 * fermi:.2f} meV")
print(f"Fermi wavevector = {kf:.4f} nm^-1")
print(f"k at T=0 = {k_zero:.3f} nm^-1")
print(f"k at 300 K = {k:.3f} nm^-1, 1/k = {lam:.4f} nm")
print(f"2d^2 = {2 * d**2:.3f} nm^2")
print(f"2d/k = {2 * d * lam:.3f} nm^2")
print(f"1/k^2 = {lam**2:.5f} nm^2")
print(f"A = {a:.3f} nm^2, B = {b:.1f} nm^4")
print(f"energy coefficient = {e2 * a:.2f} eV nm^3")
for r in (20.0, 50.0, 100.0):
    v = pair_potential(r, d, constant(k))
    print(f"r={r:.0f} nm: bare {1e3 * e2 / r:.3f}, full {1e3 * e2 * v:.4f}, "
          f"tail {1e3 * e2 * a / r**3:.4f} meV")
print(f"9B/(A r^2) = 5 percent at r = {r_good:.1f} nm")

print("Neglected effects")
r = 50.0
v = pair_potential(r, d, constant(k))
v_lat = pair_potential(r, d, lambda q: k + r0 * q**2)
scale = hbar2_m0 / (8 * mass * kt)
v_th = pair_potential(
    r, d, lambda q: k_zero * thermal_response(q, mu / kt, scale))
print(f"lattice length r0 (rough) = {r0:.1f} nm")
print(f"lattice: V(50 nm) changes by {100 * (v_lat / v - 1):.2g} percent")
print(f"finite q: V(50 nm) changes by {100 * (v_th / v - 1):.2g} percent")
osc = friedel_amplitude(r, d, k_zero, kf)
a_zero = coefficient(d, 1 / k_zero)
print(f"leading-order T=0 oscillation/tail at 50 nm = {osc * r**3 / a_zero:.1e}")
print(f"T=0 oscillation equals tail at r = {a_zero / (osc * r**2):.1e} nm")
for name, length in (("bare", 0.0), ("lattice-softened", r0)):
    h = 1e-3 * density
    up = exchange_mu(np.sqrt(2 * np.pi * (density + h)), length)
    down = exchange_mu(np.sqrt(2 * np.pi * (density - h)), length)
    shift = -(up - down) / (2 * h) / (2 * np.pi)
    change = 100 * (coefficient(d, lam + shift) / a - 1)
    print(f"{name} T=0 exchange: 1/k shift {shift:.3f} nm, A {change:.2f} percent")
low = 100 * (coefficient(d - offset, lam) / a - 1)
high = 100 * (coefficient(d + offset, lam) / a - 1)
print(f"plane offset -/+{offset:.1f} nm (rough): A {low:.1f}/{high:+.1f} percent")
peak = -induced_density(0.0, d, k)[0]
print(f"peak induced/hole density = {100 * peak / density:.2f} percent")
print(f"field under charge, metal limit = {10 * 2 * e2 / d**2:.2f} MV/cm")
decay = 2 * d * np.sqrt(2 * barrier / hbar2_m0)
print(f"tunnelling exponent, rectangular {barrier:.0f} eV barrier (rough) = {decay:.0f}")
print("success")
```

Output:

```
Model case k = 1, d = 1 (dimensionless)
A = 5.0000, B = 7.0000
r =     5: r^3 V = 3.5770
r =    10: r^3 V = 4.4869
r =    20: r^3 V = 4.8518
r =    50: r^3 V = 4.9751
r =   100: r^3 V = 4.9937
A with lattice term r0 = 3 : 5.0000
A with thermal response    : 5.0000
total induced charge (k=1.3, d=0.7): -0.99999
largest sheet-sum error: 4.5e-11
smallest far gap/(9B/r^5): 0.9959
T=0 oscillation, quadrature/formula: 1.0191
Example: WSe2 monolayer, holes, charges in vacuum
hole mass (rough) = 0.45 electron masses
hole density = 1.0e+13 cm^-2
temperature = 300 K, kT = 25.85 meV
height d = 5.0 nm
e^2/(4 pi eps0) = 1.4400 eV nm
density of states = 1.8798 eV^-1 nm^-2
Fermi energy at T=0 = 53.20 meV
Fermi wavevector = 0.7927 nm^-1
k at T=0 = 17.008 nm^-1
k at 300 K = 14.835 nm^-1, 1/k = 0.0674 nm
2d^2 = 50.000 nm^2
2d/k = 0.674 nm^2
1/k^2 = 0.00454 nm^2
A = 50.679 nm^2, B = 428.1 nm^4
energy coefficient = 72.98 eV nm^3
r=20 nm: bare 71.998, full 7.6881, tail 9.1219 meV
r=50 nm: bare 28.799, full 0.5666, tail 0.5838 meV
r=100 nm: bare 14.400, full 0.0724, tail 0.0730 meV
9B/(A r^2) = 5 percent at r = 39.0 nm
Neglected effects
lattice length r0 (rough) = 4.5 nm
lattice: V(50 nm) changes by 0.0013 percent
finite q: V(50 nm) changes by -0.00029 percent
leading-order T=0 oscillation/tail at 50 nm = 6.3e-09
T=0 oscillation equals tail at r = 7.9e+09 nm
bare T=0 exchange: 1/k shift -0.402 nm, A -7.71 percent
lattice-softened T=0 exchange: 1/k shift -0.067 nm, A -1.34 percent
plane offset -/+0.3 nm (rough): A -11.6/+12.3 percent
peak induced/hole density = 6.20 percent
field under charge, metal limit = 1.15 MV/cm
tunnelling exponent, rectangular 5 eV barrier (rough) = 115
success
```
